# Natural length of the cylindrical surrounding gate (Auth–Plummer)

**Lecturer:** A silicon cylinder of diameter $d$ sits in an oxide shell of thickness $t_{ox}$, and a gate surrounds the shell. The claim to be derived is that a disturbance of the axis potential, entering from source or drain, is governed by the length

$$\lambda^2=\frac{2\varepsilon_s d^2\ln\!\left(1+\dfrac{2t_{ox}}{d}\right)+\varepsilon_{ox}d^2}{16\,\varepsilon_{ox}} .$$

Here $\varepsilon_s$ and $\varepsilon_{ox}$ are the full permittivities of semiconductor and oxide, in SI units.

**Student:** A formula like that must hide assumptions. I want them listed before any algebra.

## Premises

**Lecturer:** There are six.

1. The radius is $R=d/2$. The coordinate $r$ runs outward from the axis and $z$ runs from source ($z=0$) to drain ($z=L$). Nothing depends on the angle.
2. The semiconductor is depleted: mobile charge is dropped, and uniform ionised acceptors of density $N_A$ leave the charge density $-qN_A$, with $q>0$.
3. Both permittivities are uniform. The oxide and its interface with the semiconductor carry no charge.
4. The gate covers the whole length $0<z<L$ and holds the outer oxide face at one potential $U$.
5. Inside the oxide, the second derivative of the potential along $z$ is dropped.
6. Inside the semiconductor, the potential $\phi(r,z)$ is a parabola in $r$ at each $z$, and Poisson's equation is imposed on the axis.

**Student:** What is $U$? The quantity I set is the gate voltage $V_G$.

**Lecturer:** $U$ is the electrostatic potential at the outer oxide face, on the same reference as $\phi$. The work function of the gate shifts it from $V_G$ by a constant. Call $V_{FB}$ the gate voltage that makes $U$ zero. Then $U=V_G-V_{FB}$, and $U$ does not depend on $z$.

With premises 1 and 2, Poisson's equation in the semiconductor reads

$$\frac1r\frac{\partial}{\partial r}\!\left(r\frac{\partial\phi}{\partial r}\right)+\frac{\partial^2\phi}{\partial z^2}=\frac{qN_A}{\varepsilon_s}.$$

The right side is positive because the charge is negative and Poisson's equation carries a minus sign.

## The oxide as a capacitor

**Student:** For the oxide I would write $C_{ox}=\varepsilon_{ox}/t_{ox}$ and move on.

**Lecturer:** That is the capacitance per area of a flat plate. Here the field lines spread, so we solve for the field. Let $\psi$ be the potential in the oxide. With no charge and no $z$ term,

$$\frac1r\frac{\partial}{\partial r}\!\left(r\frac{\partial\psi}{\partial r}\right)=0 .$$

So $r\,\partial\psi/\partial r$ does not depend on $r$, and $\psi$ is a constant plus a multiple of $\ln r$. Let $\phi_s(z)=\phi(R,z)$ be the potential at the semiconductor surface. The two conditions $\psi=\phi_s$ at $r=R$ and $\psi=U$ at $r=R+t_{ox}$ fix both constants:

$$\psi=\phi_s+(U-\phi_s)\,\frac{\ln(r/R)}{\ln(1+t_{ox}/R)} .$$

Its slope at the inner face is

$$\left.\frac{\partial\psi}{\partial r}\right|_{R}=\frac{U-\phi_s}{R\ln(1+t_{ox}/R)} .$$

The interface carries no charge, so the normal displacement is continuous there:

$$\varepsilon_s\left.\frac{\partial\phi}{\partial r}\right|_{R}=C_{ox}\,(U-\phi_s),\qquad C_{ox}=\frac{\varepsilon_{ox}}{R\ln(1+t_{ox}/R)} .$$

**Student:** Per which area? The inner and outer faces of the shell differ.

**Lecturer:** Per area of the inner face, because we evaluated the displacement at $r=R$. That is the face where the semiconductor needs its boundary condition.

**Student:** And is this larger or smaller than my flat plate?

**Lecturer:** Larger. For $x>0$,

$$\ln(1+x)=\int_0^x\frac{ds}{1+s}<x ,$$

because the integrand is below 1 for $s>0$. With $x=t_{ox}/R$ this gives $R\ln(1+t_{ox}/R)<t_{ox}$, so $C_{ox}>\varepsilon_{ox}/t_{ox}$.

## The parabola

**Student:** A general parabola has three coefficients, $\phi=c_0+c_1r+c_2r^2$, each depending on $z$. You have one boundary condition at the surface.

**Lecturer:** The axis supplies another. The radial operator acting on $c_1r$ gives $c_1/r$, which grows without bound as $r\to0$. The charge density is bounded, so $c_1=0$. The coefficient $c_0$ is the value at $r=0$, which we name the axis potential $\phi_c(z)$. Hence

$$\phi(r,z)=\phi_c(z)+c_2(z)\,r^2 .$$

The surface condition now fixes $c_2$. The slope at $R$ is $2c_2R$ and the surface potential is $\phi_s=\phi_c+c_2R^2$, so

$$2\varepsilon_sR\,c_2=C_{ox}\left(U-\phi_c-c_2R^2\right).$$

Collect the terms in $c_2$ on the left:

$$c_2\,R\,(2\varepsilon_s+C_{ox}R)=C_{ox}(U-\phi_c),$$

$$c_2=\frac{C_{ox}\,(U-\phi_c)}{R\,(2\varepsilon_s+C_{ox}R)} .$$

**Student:** Let me test the sign. If the gate side is more positive than the axis, the potential should rise outward.

**Lecturer:** It does. For $U>\phi_c$ every factor is positive, so $c_2>0$ and $\phi$ grows with $r$.

## The axis equation

**Student:** Now the second derivative of $c_2r^2$ is $2c_2$, so Poisson's equation gets $2c_2$.

**Lecturer:** That would hold in a slab, where the potential bends in one transverse direction. In the cylinder it bends in two. The radial operator gives

$$\frac1r\frac{d}{dr}\!\left(r\cdot2c_2r\right)=4c_2 .$$

In Cartesian coordinates, $r^2=x^2+y^2$, and each of the two transverse directions contributes $2c_2$.

On the axis, where $r=0$, Poisson's equation therefore becomes

$$\frac{d^2\phi_c}{dz^2}+4c_2=\frac{qN_A}{\varepsilon_s}.$$

Insert $c_2$:

$$\frac{d^2\phi_c}{dz^2}+\frac{U-\phi_c}{\lambda^2}=\frac{qN_A}{\varepsilon_s},\qquad
\lambda^2=\frac{R\,(2\varepsilon_s+C_{ox}R)}{4C_{ox}}=\frac{\varepsilon_sR}{2C_{ox}}+\frac{R^2}{4}.$$

**Student:** That does not look like the formula you promised.

**Lecturer:** Two substitutions remain. First insert the cylindrical capacitance:

$$\lambda^2=\frac{\varepsilon_sR^2}{2\varepsilon_{ox}}\ln\!\left(1+\frac{t_{ox}}{R}\right)+\frac{R^2}{4}.$$

Then put $R=d/2$, so that $R^2=d^2/4$ and $t_{ox}/R=2t_{ox}/d$:

$$\lambda^2=\frac{\varepsilon_sd^2}{8\varepsilon_{ox}}\ln\!\left(1+\frac{2t_{ox}}{d}\right)+\frac{d^2}{16}.$$

Over the common denominator $16\varepsilon_{ox}$ this is

$$\boxed{\lambda^2=\frac{2\varepsilon_s d^2\ln(1+2t_{ox}/d)+\varepsilon_{ox}d^2}{16\,\varepsilon_{ox}}}$$

**Student:** I object to the second term. If the oxide thickness goes to zero, the gate touches the semiconductor and its control is perfect. Then $\lambda$ should vanish.

**Lecturer:** The logarithm vanishes in that limit, and $\lambda\to d/4$ remains. The gate then fixes the potential at the surface, but the axis is still a distance $R$ away. The first term of $\lambda^2$ comes from the voltage drop across the oxide, the second from the drop between surface and axis.

## Why it is a length of decay

**Student:** So far $\lambda$ is a coefficient. What makes it a natural length?

**Lecturer:** Remove the constant terms. Define

$$\phi_L=U-\frac{qN_A\lambda^2}{\varepsilon_s},\qquad \eta(z)=\phi_c(z)-\phi_L .$$

Solve the axis equation for the second derivative:

$$\frac{d^2\phi_c}{dz^2}=\frac{\phi_c-U}{\lambda^2}+\frac{qN_A}{\varepsilon_s}=\frac{\phi_c-\phi_L}{\lambda^2}.$$

Since $\phi_L$ is constant,

$$\frac{d^2\eta}{dz^2}=\frac{\eta}{\lambda^2}.$$

Its solutions are combinations of $e^{z/\lambda}$ and $e^{-z/\lambda}$. If the ends of the channel hold $\eta(0)=A$ and $\eta(L)=B$, then

$$\eta(z)=\frac{A\sinh\!\big((L-z)/\lambda\big)+B\sinh(z/\lambda)}{\sinh(L/\lambda)} .$$

At $z=0$ the second term vanishes and the first equals $A$; at $z=L$ the roles are exchanged.

**Student:** Doping has dropped out of $\lambda$. More acceptors should screen the drain better.

**Lecturer:** In this model they cannot. The ionised acceptors are fixed charge: they do not respond when the drain potential changes. They shift $\phi_L$, the level from which $\eta$ is measured, and leave the equation for $\eta$ untouched. Charge that responds to the potential was removed by premise 2.

**Student:** Then check $\phi_L$ for me. It should be the axis potential when the ends play no part.

**Lecturer:** Drop the $z$ dependence altogether. Poisson's equation then has the regular solution

$$\phi_\infty(r)=\phi_\infty(0)+\frac{qN_A}{4\varepsilon_s}r^2 ,$$

which is a parabola without any approximation. Its slope at the surface is $qN_AR/(2\varepsilon_s)$, so the surface condition gives $\phi_\infty(R)=U-qN_AR/(2C_{ox})$. Going back to the axis,

$$\phi_\infty(0)=U-\frac{qN_AR}{2C_{ox}}-\frac{qN_AR^2}{4\varepsilon_s}
=U-\frac{qN_A}{\varepsilon_s}\left(\frac{\varepsilon_sR}{2C_{ox}}+\frac{R^2}{4}\right).$$

The bracket is $\lambda^2$, so $\phi_\infty(0)=\phi_L$.

## What the choice of the axis costs

**Student:** You imposed Poisson's equation at $r=0$. What happens at other radii?

**Lecturer:** It is violated, and we can say by how much. From the axis equation, $4c_2=(U-\phi_c)/\lambda^2$. Differentiating twice along $z$ gives

$$\frac{d^2c_2}{dz^2}=-\frac{1}{4\lambda^2}\frac{d^2\phi_c}{dz^2}.$$

Put the parabola into Poisson's equation at radius $r$ and subtract the right side from the left. The terms of the axis equation cancel, and what remains is

$$r^2\,\frac{d^2c_2}{dz^2}=-\frac{r^2}{4\lambda^2}\frac{d^2\phi_c}{dz^2}.$$

This residual vanishes on the axis. It vanishes at every radius where $\phi_c$ has no curvature along $z$.

**Student:** Then I could impose the equation at the surface instead, and make the residual vanish there. Would I get the same $\lambda$?

**Lecturer:** No. Write the surface condition in terms of $\phi_s$, which gives $c_2=C_{ox}(U-\phi_s)/(2\varepsilon_sR)$. Poisson's equation at $r=R$ is then

$$\frac{d^2\phi_s}{dz^2}+\frac{2C_{ox}}{\varepsilon_sR}(U-\phi_s)=\frac{qN_A}{\varepsilon_s}.$$

Its length is

$$\lambda_R^2=\frac{\varepsilon_sR}{2C_{ox}}=\lambda^2-\frac{R^2}{4},$$

which is shorter than $\lambda$. The words "on the axis" in premise 6 are therefore part of the result.

**Student:** Two answers from one parabola. I would like a referee that does not use the parabola.

**Lecturer:** Keep premises 1 to 5 and drop premise 6. Write $\phi=\phi_\infty(r)+\chi(r,z)$. Because $\phi_\infty$ takes care of the doping and of $U$, the remainder obeys

$$\frac1r\frac{\partial}{\partial r}\!\left(r\frac{\partial\chi}{\partial r}\right)+\frac{\partial^2\chi}{\partial z^2}=0,\qquad
\varepsilon_s\left.\frac{\partial\chi}{\partial r}\right|_R=-C_{ox}\,\chi(R,z).$$

Try $\chi=J_0(kr)\,e^{\pm kz}$ with the Bessel function $J_0$. The radial operator returns $-k^2\chi$ and the $z$ derivative returns $+k^2\chi$, so the differential equation holds. With $J_0'=-J_1$ and $\beta=kR$, the surface condition becomes

$$\frac{\beta J_1(\beta)}{J_0(\beta)}=b,\qquad b=\frac{C_{ox}R}{\varepsilon_s}=\frac{\varepsilon_{ox}}{\varepsilon_s\ln(1+t_{ox}/R)} .$$

**Student:** That equation may have many roots.

**Lecturer:** The smallest positive one gives the slowest decay, with length $\lambda_J=R/\beta$. To locate it, use $(\beta J_1)'=\beta J_0$ and the quotient rule:

$$\frac{d}{d\beta}\frac{\beta J_1}{J_0}=\beta\left(1+\frac{J_1^2}{J_0^2}\right)>0 .$$

The left side of the root condition thus climbs from 0 at $\beta=0$ without bound as $\beta$ approaches the first zero of $J_0$. It crosses $b$ once in that interval.

**Student:** And where is the parabola in this?

**Lecturer:** Cut the series of $J_0$ after its quadratic term: $J_0(\beta)\to1-\beta^2/4$, and hence $J_1=-J_0'\to\beta/2$. The root condition turns into

$$\frac{\beta^2}{2}=b\left(1-\frac{\beta^2}{4}\right).$$

Divide by $b\beta^2$ and rearrange to $1/\beta^2=1/(2b)+1/4$. Multiplication by $R^2$ gives

$$\frac{R^2}{\beta^2}=\frac{R^2}{2b}+\frac{R^2}{4}=\frac{\varepsilon_sR}{2C_{ox}}+\frac{R^2}{4}=\lambda^2 .$$

So the boxed length is what the Bessel condition yields when the radial profile is cut after $r^2$.

## Numerical illustration

**Student:** Then put in a wire: silicon, 8 nm across, with 1 nm of SiO$_2$ around it.

**Lecturer:** For silicon I take the relative static permittivity 11.7, a compiled bulk value at 300 K (Ioffe Institute), and apply it to the wire as part of the model. For the oxide I assume a relative permittivity of 3.9. The vacuum permittivity cancels in $\lambda^2$, so relative values suffice.

The oxide term is

$$\frac{\varepsilon_sd^2}{8\varepsilon_{ox}}\ln\!\left(1+\frac{2t_{ox}}{d}\right),$$

which comes to 5.36 nm². The body term $d^2/16$ is 4.00 nm². Their sum is 9.36 nm², and its root is

$\lambda=$ 3.06 nm.

**Student:** And the referee?

**Lecturer:** Here $b$ is 1.49, the root is $\beta=$ 1.45, and $\lambda_J$ is 2.75 nm. Imposing Poisson's equation at the surface would give $\lambda_R=$ 2.31 nm. For this model wire the Bessel length lies between the two parabolic ones, and the axis formula exceeds it by 11 percent.

**Student:** What does such a $\lambda$ do to a channel of finite length?

**Lecturer:** Assume a gate length of $L=$ 20 nm and equal disturbances at both ends, $A=B$. At the middle, $z=L/2$, the solution for $\eta$ gives

$$\frac{\eta(L/2)}{A}=\frac{2\sinh(L/2\lambda)}{\sinh(L/\lambda)}=\frac{1}{\cosh(L/2\lambda)},$$

because $\sinh 2u=2\sinh u\cosh u$. With the axis value of $\lambda$, the fraction of the end disturbance that reaches the middle of this model channel is 0.0759.